# Temperature uniformity needed for one per cent growth-rate uniformity: a numerical check

```python
"""
Result under test: for a growth rate R(T) = A exp(-E/kT) with E = 1.7 eV,
a rate spread u = (Rmax - Rmin)/Rmin of 0.01 with the coldest point at
T0 = 900 K corresponds to a temperature spread of about 0.41 K:
    linear estimate  dT = u k T0^2 / E
    exact            dT = T0 x/(1-x),  x = (k T0/E) ln(1+u)
Symbols: k Boltzmann constant (eV/K), g = E/(k T0) sensitivity,
m exponent of a prefactor T^m, D diffusivity, delta stagnant-layer thickness,
h = D/delta transfer coefficient, ks first-order surface rate constant.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

k = constants.k / constants.e
E = 1.7                  # eV
T0 = 900.0               # K
u = 0.01                 # allowed relative rate spread
rate0 = 10.0             # nm/min at T0
minutes = 10.0           # growth time


def rate(T, m=0.0):
    """Growth rate in nm/min, scaled to rate0 at T0."""
    return rate0 * (T / T0)**m * np.exp(-E / k * (1 / T - 1 / T0))


def log_slope(f, T, step=0.01):
    """Numerical d ln f / d ln T by a central difference."""
    return T * (np.log(f(T + step)) - np.log(f(T - step))) / (2 * step)


# Sensitivity, without and with a power-law prefactor
g = E / (k * T0)
for m in (0.0, 0.5, -0.5):
    assert abs(log_slope(lambda T: rate(T, m), T0) - (g + m)) < 1e-5

# Linear and exact tolerances; the exact one against root finding
dT_lin = u * k * T0**2 / E
x = np.log(1 + u) / g
dT_exact = T0 * x / (1 - x)


def root_temperature(ratio):
    return brentq(lambda T: rate(T) / rate0 - ratio, T0 - 5, T0 + 5,
                  xtol=1e-11)


assert abs(root_temperature(1 + u) - T0 - dT_exact) < 1e-8
assert abs(dT_exact - 0.4) < 0.05

# Leading correction to the linear estimate; the remainder is of order u^2
correction = -u / 2 + u / g
assert abs(dT_exact / dT_lin - 1 - correction) < u**2

# Symmetric reading: plus or minus u about the rate at T0
dT_up = T0 / (1 - np.log(1 + u) / g) - T0
dT_down = T0 - T0 / (1 - np.log(1 - u) / g)
assert abs(T0 - root_temperature(1 - u) - dT_down) < 1e-8

# Non-monotonic wafer map: only the extreme temperatures matter
axis = np.linspace(0, 1, 201)
X, Y = np.meshgrid(axis, axis)
shape = np.sin(2 * np.pi * X)**2 * np.cos(np.pi * Y)**2   # from 0 to 1


def map_spread(dT):
    R = rate(T0 + dT * shape)
    return R.max() / R.min() - 1


assert abs(map_spread(dT_exact) - u) < 1e-8
assert map_spread(0.99 * dT_exact) < u < map_spread(1.01 * dT_exact)
spread_1K = map_spread(1.0)

# Diffusion through a stagnant layer to a reacting surface
D, delta = 10.0, 1.0     # cm^2/s, cm
h = D / delta            # cm/s


def diffusion_rate(T, ks0, n=40):
    """Surface reaction flux from the discretized diffusion equation."""
    ks = ks0 * rate(T) / rate0
    dz = delta / n
    M = np.zeros((n + 1, n + 1))
    b = np.zeros(n + 1)
    M[0, 0], M[0, 1] = D / dz + ks, -D / dz    # arriving flux = reaction
    for i in range(1, n):
        M[i, i - 1:i + 2] = (1, -2, 1)
    M[n, n] = b[n] = 1.0                       # gas concentration is 1
    return ks * np.linalg.solve(M, b)[0]


ks_slow, ks_equal = 0.1, 10.0                  # cm/s at T0
tolerance = {}
for ks0 in (ks_slow, ks_equal):
    slope = log_slope(lambda T: diffusion_rate(T, ks0), T0)
    assert abs(slope - g * h / (h + ks0)) < 1e-4
    assert abs(diffusion_rate(T0, ks0) - h * ks0 / (h + ks0)) < 1e-9
    tolerance[ks0] = u * T0 / slope

print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"activation energy E: {E:.1f} eV")
print(f"coldest temperature T0: {T0:.0f} K")
print(f"allowed rate spread u: {100 * u:.1f} %")
print(f"thermal energy k T0: {k * T0:.5f} eV")
print(f"sensitivity g = E/(k T0): {g:.3f} (no unit)")
print(f"rate change per kelvin, g/T0: {100 * g / T0:.3f} %/K")
print(f"linear temperature tolerance: {dT_lin:.4f} K")
print(f"ln(1+u): {np.log(1 + u):.7f} (no unit)")
print(f"x = ln(1+u)/g: {x:.5e} (no unit)")
print(f"exact temperature tolerance: {dT_exact:.4f} K")
print(f"exact/linear - 1: {100 * (dT_exact / dT_lin - 1):.3f} %")
print(f"-u/2 + u/g: {100 * correction:.3f} %")
print(f"symmetric reading, upper side: +{dT_up:.4f} K")
print(f"symmetric reading, lower side: -{dT_down:.4f} K")
print(f"symmetric reading, full window: {dT_up + dT_down:.4f} K")
print(f"linear tolerance, prefactor T^(1/2): {u * T0 / (g + 0.5):.4f} K")
print(f"linear tolerance, prefactor T^(-1/2): {u * T0 / (g - 0.5):.4f} K")
print(f"growth rate at T0: {rate0:.1f} nm/min")
print(f"growth time: {minutes:.1f} min")
print(f"thickness at coldest point: {rate0 * minutes:.2f} nm")
print(f"thickness at hottest point, exact tolerance: "
      f"{rate(T0 + dT_exact) * minutes:.2f} nm")
print(f"rate spread for a 1 K temperature spread: {100 * spread_1K:.3f} %")
print(f"diffusivity D: {D:.1f} cm^2/s")
print(f"stagnant-layer thickness delta: {delta:.1f} cm")
print(f"transfer coefficient h: {h:.1f} cm/s")
for ks0 in (ks_slow, ks_equal):
    print(f"ks = {ks0:.1f} cm/s, ks/h = {ks0 / h:.2f}: "
          f"linear tolerance {tolerance[ks0]:.4f} K")
print("tests ok")
```

Output:

```
Boltzmann constant: 8.617333e-05 eV/K
activation energy E: 1.7 eV
coldest temperature T0: 900 K
allowed rate spread u: 1.0 %
thermal energy k T0: 0.07756 eV
sensitivity g = E/(k T0): 21.920 (no unit)
rate change per kelvin, g/T0: 2.436 %/K
linear temperature tolerance: 0.4106 K
ln(1+u): 0.0099503 (no unit)
x = ln(1+u)/g: 4.53946e-04 (no unit)
exact temperature tolerance: 0.4087 K
exact/linear - 1: -0.452 %
-u/2 + u/g: -0.454 %
symmetric reading, upper side: +0.4087 K
symmetric reading, lower side: -0.4125 K
symmetric reading, full window: 0.8212 K
linear tolerance, prefactor T^(1/2): 0.4014 K
linear tolerance, prefactor T^(-1/2): 0.4202 K
growth rate at T0: 10.0 nm/min
growth time: 10.0 min
thickness at coldest point: 100.00 nm
thickness at hottest point, exact tolerance: 101.00 nm
rate spread for a 1 K temperature spread: 2.463 %
diffusivity D: 10.0 cm^2/s
stagnant-layer thickness delta: 1.0 cm
transfer coefficient h: 10.0 cm/s
ks = 0.1 cm/s, ks/h = 0.01: linear tolerance 0.4147 K
ks = 10.0 cm/s, ks/h = 1.00: linear tolerance 0.8212 K
tests ok
```
